# SCDM functions for spinor bands: problems and solutions

**Conventions.** A spinor on a grid has components $j=(r,s)$, with grid point $r$ and spin $s=\uparrow,\downarrow$. Amplitudes include the square root of the grid-cell volume, so inner products are plain sums. The unit vector of component $j$ is $e_j$. The $N$ orthonormal states of interest are the columns of $\Psi$, so $\Psi^\dagger\Psi=1$, and $P=\Psi\Psi^\dagger$ is the density matrix. For a set $C$ of $N$ components, $I_C$ has the columns $e_j$, $j\in C$; thus $P(:,C)=PI_C$ and $P(C,C)=I_C^\dagger PI_C$. Square roots of positive definite matrices are the positive ones. SCDM stands for selected columns of the density matrix.

## Problem 1. Gauge-independent selection

Pivoted QR of $\Psi^\dagger$ picks, at each step, the column with the largest norm after the part along the picked columns is removed. Ties go to the component first in a fixed order. Show that $P$ and the picks do not change under $\Psi\to\Psi U$ with unitary $U$, and that $P(C,C)$ is invertible.

**Solution.** First, $\Psi UU^\dagger\Psi^\dagger=P$. Column $j$ of $\Psi^\dagger$ is $y_j=\Psi^\dagger e_j$, and $y_i^\dagger y_j=P_{ij}$. After a set $C'$ of $n$ picks, the squared residual norm is

$$d_j=P_{jj}-P_{jC'}\,[P_{C'C'}]^{-1}P_{C'j}.$$

It contains $P$ alone, so the picks are gauge independent.

Let $\Pi$ project on the picked $y_j$. Since $\sum_j y_jy_j^\dagger=\Psi^\dagger\Psi=1$,

$$\sum_j d_j=\mathrm{Tr}(1-\Pi)=N-n .$$

For $n<N$ some $d_j$ is positive, so the procedure finds $N$ linearly independent columns. Their Gram matrix is $P(C,C)$, which is therefore positive definite.

## Problem 2. Orthonormal functions

Show that $W=P(:,C)\,[P(C,C)]^{-1/2}$ is an orthonormal basis of the states, and that it is the one closest to the grid delta functions $I_C$.

**Solution.** With $P^\dagger P=P$,

$$W^\dagger W=[P(C,C)]^{-1/2}P(C,C)[P(C,C)]^{-1/2}=1 .$$

The $N$ columns lie in the $N$-dimensional range of $P$, so they span it. This is Löwdin orthonormalisation of the projected delta functions $PI_C$.

Any other orthonormal basis is $WU$. Because $W^\dagger I_C=[P(C,C)]^{1/2}$,

$$\lVert WU-I_C\rVert^2=2N-2\,\mathrm{Re}\,\mathrm{Tr}\big(U^\dagger[P(C,C)]^{1/2}\big).$$

In the eigenbasis of $P(C,C)$ the trace is a sum of positive roots times diagonal elements of $U^\dagger$, whose real parts are at most 1. The distance is smallest at $U=1$.

## Problem 3. Spin as a column index

Let $P$ commute with time reversal $\Theta=i\tau_yK$, where $\tau$ are Pauli matrices in spin space and $K$ is complex conjugation. Show that the picks can be taken in pairs $(r,\uparrow),(r,\downarrow)$, and that the resulting functions are Kramers partners.

**Solution.** Here $\Theta^2=-1$, $\langle\Theta a|\Theta b\rangle=\langle b|a\rangle$ and $e_{r\downarrow}=-\Theta e_{r\uparrow}$. For a Hermitian $Q$ that commutes with $\Theta$, and $e=e_{r\uparrow}$,

$$\langle e|Q\Theta e\rangle=\langle\Theta Q\Theta e|\Theta e\rangle=-\langle Qe|\Theta e\rangle=-\langle e|Q\Theta e\rangle=0,$$

$$\langle\Theta e|Q\Theta e\rangle=\langle e|Qe\rangle .$$

Take $Q=P$. The columns $(r,\uparrow)$ and $(r,\downarrow)$ are orthogonal and equally long. If the first is the longest, picking it leaves the second at its full length, while no other residual grows. The second is thus a permitted next pick.

After a pair is picked, the residuals are the diagonal elements of $Q=P-P_{\rm pair}$, where $P_{\rm pair}$ projects on the two picked columns of $P$. This $Q$ again commutes with $\Theta$, and the argument repeats.

With paired $C$, the factors of $W=PI_C[P(C,C)]^{-1/2}$ all commute with $\Theta$, acting on the components in $C$ where needed. Hence $W_{r\downarrow}=-\Theta W_{r\uparrow}$.

## Problem 4. Decay in a crystal

Consider a chain of period $a$, with $x=ka$ and Bloch sums $\sum_R e^{ixR}|R,j\rangle$. Let $H(x)$ be a finite Fourier sum, and let the $N$ bands be separated from all others by energy gaps common to all $k$. The same $C$ is used at every $k$, and $P(C,C)$ is invertible at every real $k$. Show that the SCDM functions decay exponentially.

**Solution.** A fixed contour around the band energies gives

$$P(x)=\frac1{2\pi i}\oint\frac{dE}{E-H(x)},$$

which stays analytic in a strip around the real axis. There the column of cell distance $R$ is

$$P(R)=\frac1{2\pi}\int_{-\pi}^{\pi}e^{ixR}P(x)\,dx .$$

Shifting the path by $\pm i\kappa$, with the sign of $R$, leaves the integral unchanged because the side pieces cancel by periodicity. The factor $e^{-\kappa|R|}$ appears, so

$$\lVert P(R)\rVert\le e^{-\kappa|R|}\max_{{\rm Im}\,x=\pm\kappa}\lVert P(x)\rVert .$$

On the real axis the eigenvalues of $P(C,C)$ have a positive minimum. By continuity they keep positive real parts in some strip, where the inverse square root is analytic. The same shift applies to $W(x)=P(:,C)[P(C,C)]^{-1/2}$. The functions inherit exponential decay, possibly at a smaller rate than $P$.

## Problem 5. Entangled bands

When no gap isolates the bands, $P$ is replaced by $F=f(H)$ with

$$f(E)=\tfrac12\,\mathrm{erfc}\frac{E-\mu}{\sigma},\qquad \sigma>0 .$$

Find the orthonormal functions and their decay for a finite matrix $H(x)$ whose elements are finite Fourier sums.

**Solution.** $F$ does not depend on the choice of eigenvectors. The Gram matrix of $F(:,C)$ is $I_C^\dagger F^2I_C=(F^2)(C,C)$, hence

$$W=F(:,C)\,\big[(F^2)(C,C)\big]^{-1/2}.$$

The square matters. Since $0<f<1$, $F-F^2$ is positive definite, and $[F(C,C)]^{-1/2}$ would not give unit norms. For a projector $F^2=F$, and Problem 2 returns.

The power series of $f$ converges everywhere, so $F(x)$ is analytic for all complex $x$. The bound of Problem 4 then holds for every $\kappa$: the columns $F(:,C)$ decay faster than any exponential. Since $f>0$, $(F^2)(C,C)$ is positive definite at every real $k$, and $W$ decays at least exponentially. Its inverse root can limit the rate, as Problem 7 shows.

## Problem 6. A gapped spinor chain with Bi₂Se₃ values

A model chain has sites A and B in each cell. Its period is the compiled Bi₂Se₃ lattice constant $a=$ 4.143 Å (Luo 2012), and its gap is the compiled $E_g=$ 0.3 eV (Park 2016). In the order A↑, A↓, B↑, B↓,

$$H=\begin{pmatrix}0&q\\q^\dagger&0\end{pmatrix},\qquad q=v+w\,e^{-ix}e^{i\theta\tau_x},\qquad v>w>0 .$$

The hopping $v=$ 0.6 eV and the spin-orbit angle $\theta=$ 0.4 rad are assumed. Find the SCDM functions of the two lower bands, their decay and their spread. Both sites of cell $R$ are assigned the position $Ra$.

**Solution.** *Bands.* For $\tau_x=\lambda=\pm1$ put $y=x-\lambda\theta$. Then $q_\lambda=v+we^{-iy}$, and the energies are $\pm|q_\lambda|$ with

$$|q_\lambda|=\sqrt{v^2+w^2+2vw\cos y}.$$

The gap is $2(v-w)$, so $w=v-E_g/2=$ 0.450 eV and $\rho=w/v=$ 0.750.

*Columns.* The lower-band projector in each sector is

$$P=\frac12\begin{pmatrix}1&-u^*\\-u&1\end{pmatrix},\qquad u=\frac{q_\lambda^*}{|q_\lambda|}=e^{i\varphi(y)},\quad \varphi=\arg(1+\rho e^{iy}).$$

All diagonal elements are $1/2$. At $k=0$ the tie rule and Problem 3 pick A↑ and A↓. Then $P(C,C)=1/2$ at every $k$, and $W=\sqrt2\,P(:,C)$. In real space the function of column A↑ has amplitude $1/\sqrt2$ on its own site A↑. On site B of cell $R$ its spinor is

$$-\frac{c_R}{\sqrt2}\begin{pmatrix}\cos R\theta\\ i\sin R\theta\end{pmatrix},\qquad
c_R=\frac1\pi\int_0^\pi\frac{\cos Ry+\rho\cos(R+1)y}{\sqrt{1+\rho^2+2\rho\cos y}}\,dy ,$$

because the shift $y=x-\lambda\theta$ multiplies $c_R$ by $e^{i\lambda R\theta}$. One spin column thus yields a function with both spin components.

| $R$ | weight on B, $c_R^2/2$ | spin-down share, $\sin^2R\theta$ |
|---|---|---|
| −2 | 0.00354 | 0.515 |
| −1 | 0.0838 | 0.152 |
| 0 | 0.352 | 0 |
| 1 | 0.0401 | 0.152 |
| 2 | 0.0117 | 0.515 |

*Decay.* Since $u=[(1+\rho e^{iy})/(1+\rho e^{-iy})]^{1/2}$ is analytic for $|\mathrm{Im}\,y|<\ln(1/\rho)$ and diverges at $y=\pi+i\ln(1/\rho)$, the exponential rate per cell is $\ln(v/w)$. The decay length of the amplitude is $a/\ln(v/w)=$ 14.4 Å.

*Spread.* The series $\varphi'=\sum_{n\ge1}(-1)^{n+1}\rho^n\cos ny$ has zero mean and mean square $\rho^2/[2(1-\rho^2)]$. By Parseval's theorem, with weight $1/2$ on the B sites, the mean position is zero and the variance is

$$\Omega=\frac{a^2\rho^2}{4(1-\rho^2)},\qquad \sqrt\Omega=\text{2.35}\ \text{Å}.$$

*Comparison with maximal localisation.* Multiply the function of each $\tau_x$ sector by a phase $e^{i\chi(y)}$. With $\langle\cdot\rangle$ the mean over $y$, the variance becomes

$$a^2\left[\Big\langle\big(\chi'+\tfrac12\varphi'\big)^2\Big\rangle-\Big\langle\chi'+\tfrac12\varphi'\Big\rangle^2+\tfrac14\langle\varphi'^2\rangle\right].$$

The first two terms are together non-negative and vanish for the periodic choice $\chi=-\varphi/2$. The minimum over these phases is $\Omega/2$, a width of 1.66 Å. The SCDM width is larger by $\sqrt2$ in this chain.

## Problem 7. The same chain with its gap closed

Set $w=v$, $\mu=0$ and an assumed smearing $\sigma=$ 0.6 eV. Compare the columns of $P$ and $F$, and find a limit on the decay of the orthonormal functions.

**Solution.** Now $q_\lambda^*=2v\cos(y/2)\,e^{iy/2}$. For the lower-band projector, $u=e^{iy/2}$ on $-\pi<y<\pi$ jumps at the band touching, and $c_R$ becomes

$$p_R=\frac{(-1)^R}{\pi(R+\frac12)},$$

an algebraic decay. For $F=\frac12[1-\mathrm{erf}(H/\sigma)]$ the factor $u$ is replaced by $e^{iy/2}\,\mathrm{erf}(z\cos\frac y2)$ with $z=2v/\sigma$. Put $\alpha=y/2$. Its coefficient is

$$g_R=\frac1\pi\int_{-\pi/2}^{\pi/2}\cos[(2R+1)\alpha]\,\mathrm{erf}(z\cos\alpha)\,d\alpha .$$

Integrate by parts and use, with the modified Bessel function $I_m$,

$$\int_{-\pi/2}^{\pi/2}\cos(2m\alpha)\,e^{-z^2\cos^2\alpha}d\alpha=\pi(-1)^me^{-z^2/2}I_m(z^2/2).$$

For $R\ge0$ the result is

$$g_R=\frac{(-1)^R\,z\,e^{-z^2/2}}{\sqrt\pi\,(2R+1)}\left[I_R\!\left(\tfrac{z^2}2\right)+I_{R+1}\!\left(\tfrac{z^2}2\right)\right],$$

and $g_{-R-1}=g_R$. Since $I_m(Y)\le (Y/2)^mI_0(Y)/m!$ for $Y>0$, the decay is factorial.

| $R$ | $p_R$, from $P$ | $g_R$, from $F$ |
|---|---|---|
| 0 | 0.637 | 0.591 |
| 5 | −0.0579 | −1.59 × 10⁻⁴ |
| 10 | 0.0303 | 2.39 × 10⁻⁹ |

The spinor factor $(\cos R\theta,\,i\sin R\theta)$ is that of Problem 6; the B-site amplitudes of the columns are $-p_R/2$ and $-g_R/2$ times it.

The Gram matrix is $(F^2)(C,C)=\frac14[1+\mathrm{erf}^2(z\cos\frac y2)]$ in each sector. The A component of $W$ is therefore

$$W_A=\frac{1}{\sqrt{1+\mathrm{erf}^2(z\cos\frac y2)}} .$$

Along $y=\pi+i\kappa$ the argument of erf is $-iz\sinh(\kappa/2)$. Let $b$ solve $\frac2{\sqrt\pi}\int_0^be^{t^2}dt=1$, so $b=$ 0.732. Then $W_A$ diverges at

$$\kappa=2\,\mathrm{arsinh}\frac{b\,\sigma}{2v}=\text{0.716} .$$

A faster exponential decay would make $W_A$ analytic there, so the rate per cell of the orthonormal functions cannot exceed this $\kappa$. The limit grows with $\sigma$: a smoother $f$ permits faster decay. The columns of $F$ decay factorially, while their orthonormalised combinations decay exponentially.